\section*{Why a relaxed AlN interlayer can keep later GaN from cracking}

\section*{The question}

Gallium nitride grown hot on silicon contracts more than the silicon when the wafer cools. The silicon holds it stretched, and a thick enough film cracks. Why can a layer of aluminium nitride only about ten nanometres thick, placed inside the GaN, protect the GaN grown after it, and how much of the cooling tension does it offset?

\section*{The mechanism: extra lattice rows}

The interlayer does not act by pulling on its neighbours. It changes the number of lattice rows on which the later GaN is built.

Let the lower GaN be unstressed at the growth temperature, with in-plane lattice spacing $a_G$. A strip of width $L=Na_G$ then contains $N$ of its rows. Let another layer $i$ have $r_iN$ rows across the same strip. Its spacing when free is $a_i$ at growth, and cooling by $\Delta T>0$ shrinks it by the factor $1-\alpha_i\Delta T$, where $\alpha_i$ is the mean expansion coefficient over the cooling range. Its free width relative to $L$ is therefore
\begin{equation}
1+e_i=r_i\frac{a_i}{a_G}(1-\alpha_i\Delta T).
\label{free}
\end{equation}
The silicon needs no row count: its width at growth is the reference, so $e_s=-\alpha_s\Delta T$.

AlN has the smaller spacing, $a_A<a_G$. There are two limiting cases.

If the AlN is coherent with the GaN below, every row continues across the interface and $r_A=1$. The AlN is strongly stretched, but GaN grown coherently on it also has $r=1$. It finds its own natural spacing and is not compressed. A coherent interlayer thus gives no useful offset, however large its own stress.

If the AlN is fully relaxed, it has its own spacing, and the strip holds $L/a_A$ rows, so $r_A=a_G/a_A$. For a relaxed fraction $R$,
\begin{equation}
r_A=1+R\left(\frac{a_G}{a_A}-1\right)>1 .
\end{equation}
The extra rows end at misfit dislocations at the lower interface. GaN grown coherently on this AlN would inherit all of them and be squeezed into too little width. Dislocations soon remove most of this excess. Let the rows that remain give $r_U=1+m$, where $U$ denotes the later, upper GaN. On a flat wafer at growth its elastic strain is
\begin{equation}
\frac{L}{r_UNa_G}-1=\frac{1}{1+m}-1\simeq-m .
\end{equation}
This is the growth compression. Once growth has ended, $m$ is taken as fixed: no dislocation moves during cooling. For now $m$ is also the same throughout the later GaN.

\section*{From row counts to stress}

Tension is positive. In a layer free to expand along its normal, equal in-plane strains $\varepsilon$ satisfy $\varepsilon=(\sigma-\nu\sigma)/E$, so
\begin{equation}
\sigma=M\varepsilon,\qquad M=\frac{E}{1-\nu}.
\end{equation}
Here $M$ is the biaxial modulus. Let $z$ be measured upward from the middle of the substrate. All layers share the displacement of a stretched and bent plate, whose strain relative to the flat hot wafer is $u(z)=\varepsilon_0+\kappa z$. Positive curvature $\kappa$ means a longer top face. The elastic strain is
\begin{equation}
\frac{1+u}{1+e_i}-1=\frac{u-e_i}{1+e_i}\simeq u-e_i .
\end{equation}
Two equal in-plane strains store the energy density $2\cdot\frac12\sigma\varepsilon=M\varepsilon^2$. The energy per wafer area is thus
\begin{equation}
W_{\rm el}=\sum_i\int_i M_i(u-e_i)^2\,dz .
\end{equation}
Setting its derivatives with respect to $\varepsilon_0$ and $\kappa$ to zero gives
\begin{equation}
\sum_i\int_i M_i(u-e_i)\,dz=0,\qquad
\sum_i\int_i M_i(u-e_i)z\,dz=0 .
\label{balance}
\end{equation}
These state that no net force and no net moment act on the wafer.

Now let the films be thin compared with the substrate thickness $h_s$. To lowest order a film $j$ of thickness $h_j$ has the strain $e_s-e_j$ and carries the force per width
\begin{equation}
F_j=M_jh_j(e_s-e_j),\qquad F=\sum_jF_j .
\end{equation}
Write $u=e_s+\eta+\kappa z$. The substrate contributes the force $M_sh_s\eta$ and the moment $M_s\kappa h_s^3/12$. The films act at $z\simeq h_s/2$. Equation~\eqref{balance} becomes
\begin{align}
M_sh_s\eta+F&=0, & \eta&=-\frac{F}{M_sh_s},\\
\frac{M_sh_s^3}{12}\kappa+\frac{h_s}{2}F&=0, &
\kappa&=-\frac{6F}{M_sh_s^2}.
\label{curv}
\end{align}
At the top of the substrate the extra strain is
\begin{equation}
\eta+\frac{\kappa h_s}{2}=-\frac{F}{M_sh_s}-\frac{3F}{M_sh_s}=-\frac{4F}{M_sh_s}.
\end{equation}
One quarter comes from uniform shortening and three quarters from bending.

For the later GaN, equation~\eqref{free} gives $e_U\simeq m-\alpha_G\Delta T$ when products of small strains are dropped. Hence
\begin{equation}
\boxed{\;\sigma_U=M_G\left[(\alpha_G-\alpha_s)\Delta T-m\right]-\frac{4M_G}{M_sh_s}\sum_jF_j\;}
\label{main}
\end{equation}
to first order in film thickness over substrate thickness. The first term is the cooling tension, the second the inherited compression, and the last the yielding of the substrate. When the last is small, the offset fraction is
\begin{equation}
\phi\simeq\frac{m}{\varepsilon_T},\qquad \varepsilon_T=(\alpha_G-\alpha_s)\Delta T .
\end{equation}
Full offset requires $m\simeq\varepsilon_T$.

The lower GaN has no term $-m$ of its own. It feels the later GaN only through $F$, to which the growth compression adds $-M_Gh_Um$. Its stress therefore changes by
\begin{equation}
\Delta\sigma_L=+\frac{4M_G^2h_Um}{M_sh_s}.
\label{lower}
\end{equation}
The interlayer does not relieve the GaN beneath it; the compressed GaN above makes the tension there slightly larger.

Equation~\eqref{curv} also shows how $m$ can be found. While the later GaN grows, it changes the curvature by $\Delta\kappa=6M_Gh_Um/(M_sh_s^2)$. The interlayer's own force was already present and drops out of this difference.

\section*{From stress to cracking}

Consider a long crack of depth $d$ that advances sideways through the film. Behind its front the faces have opened by $\delta(x)$, where $x$ is the depth below the surface. As they open, the stress across them falls linearly from $\sigma(x)$ to zero. The energy released per crack length is $\frac12\int_0^d\sigma\delta\,dx$, and per crack area it is
\begin{equation}
G=\frac{1}{2d}\int_0^d\sigma(x)\delta(x)\,dx .
\end{equation}
The crack can run sideways if $G$ reaches the fracture energy $\Gamma$.

For uniform stress in a uniform solid, linear elasticity makes $\delta$ proportional to $\sigma$. The only length is $d$, so $\delta$ scales as $\sigma d/E'$, where $E'=E/(1-\nu^2)=M/(1+\nu)$ is the plane-strain modulus. Thus
\begin{equation}
G=Z\frac{\sigma^2d}{E'} .
\label{crack}
\end{equation}
A plane-strain finite-element solution for the opening gives $Z=1.959$. The known stress intensity of an edge crack, $K=1.1215\,\sigma\sqrt{\pi a}$ at depth $a$, gives a second value. Deepening the crack releases $K^2/E'$ per area, so
\begin{equation}
G=\frac1d\int_0^d\frac{K^2}{E'}\,da
=\frac{1.1215^2\pi}{2}\frac{\sigma^2d}{E'}
=1.976\,\frac{\sigma^2d}{E'} .
\end{equation}
The two agree within 1\%.

The square in equation~\eqref{crack} explains why partial offset is already valuable. For a crack confined to the later GaN, with depth and layers held fixed, the leading-order energy is multiplied by $(1-m/\varepsilon_T)^2$. An offset of three quarters divides it by sixteen.

\section*{The number for GaN on silicon}

Take 500 nm of GaN, 10 nm of AlN and 1000 nm of later GaN on 675 $\mu$m of silicon (111), cooled by 1000 K. The rough material values are $M_G=450$ GPa, $M_s=229$ GPa, $\alpha_G=5.6\times10^{-6}$/K and $\alpha_s=3.6\times10^{-6}$/K. The remaining inputs are in the numerical output.

The lattice spacings used are room-temperature values, taken as if they held at growth. Thermal expansion would raise the misfit at growth to about 2.6\%; this changes the stress in the AlN but hardly that in the later GaN. With the values used, fully relaxed AlN would have 2.47\% extra rows. With $R=0.80$ it has 1.98\%. The later GaN is assumed to retain $m=0.150\%$, or about one thirteenth of the rows on offer. This retained value is an input; the force balance does not predict it. Then
\begin{align}
\varepsilon_T&=(5.6-3.6)\times10^{-6}\times1000=0.00200,\\
M_G\varepsilon_T&=450\times0.00200=0.900\ \text{GPa},\\
-M_Gm&=-450\times0.00150=-0.675\ \text{GPa}.
\end{align}
Their sum is 0.225 GPa. Substrate yielding subtracts 8 MPa. The product $-m\alpha_G\Delta T$ dropped from $e_U$ returns $450\ \text{GPa}\times0.0015\times0.0056\simeq4$ MPa, which gives 0.221 GPa. Direct minimization of the energy with finite strains gives 0.222 GPa.

A single GaN film of the same total thickness, 1510 nm, has a stress of 0.889 GPa. The offset is therefore
\begin{equation}
\phi=\frac{0.889-0.222}{0.889}\simeq75\%,
\end{equation}
in agreement with $m/\varepsilon_T=0.75$. If the AlN is made coherent, the later GaN has 0.888 GPa, almost the value without an interlayer. Within the model, then, the force in the AlN itself hardly matters, and the offset comes from the extra rows assumed for the later GaN. The lower GaN remains at 0.897 GPa, of which about 8 MPa is the increase in equation~\eqref{lower}.

At growth the AlN carries 2.29 GPa over 10 nm, or 23 N/m. The later GaN carries about $-0.675$ GPa over 1000 nm, or $-675$ N/m. The net force is $-652$ N/m, and equation~\eqref{curv} gives a curvature of $+37.5$ km$^{-1}$. The energy minimum gives $+36.8$ km$^{-1}$, 2\% less. Most of this difference arises because the surface strain relaxes the films themselves, by a relative amount of about $4M_Gh_f/(M_sh_s)=1.8\%$ for a total film thickness $h_f=1510$ nm. After cooling the curvature is $-40.1$ km$^{-1}$: the wafer has changed from a longer top face to a shorter one.

For the crack energies, let $\Gamma=4.0$ J/m$^2$, a chosen round value. The layers are treated as isotropic, with silicon's lower stiffness included. The single film gives
\[
G=8.68\ \text{J/m}^2>\Gamma .
\]
At fixed stress $G$ is proportional to film thickness, so the critical thickness is $1510\times4.0/8.68\simeq700$ nm. With the interlayer, a crack through the later GaN releases 0.31 J/m$^2$, and one through the full stack 1.72 J/m$^2$. Neither reaches $\Gamma$. In this model the interlayer therefore changes the verdict from cracking to no sideways crack growth.

The lower GaN supplies a condition. It keeps its full tension, so making it thicker raises the full-stack energy. The critical 700 nm found above belongs to a bare film and is not its limit here, because the GaN above it is largely relieved. There is also a limit on existing damage. The full-stack crack releases $1.72\times1.51=2.60$ in units of J/m$^2$ times $\mu$m, and the crack in the later GaN $0.31\times1.00=0.31$. Deepening a long crack already present in the later GaN would thus release, on average,
\begin{equation}
\frac{2.60-0.31}{0.51}\simeq4.5\ \text{J/m}^2
\end{equation}
over the remaining 0.51 $\mu$m. This average exceeds $\Gamma$, but deepening need not start by itself. In a uniform solid under uniform stress $K^2$ grows in proportion to depth, so a crack ending just above the AlN releases roughly twice its mean energy per area of further deepening. The softer silicon below raises this slightly, to between 0.6 and 0.7 J/m$^2$, still far below $\Gamma$. The release must then rise above $\Gamma$ somewhere in the lower GaN. A crack that already reaches that far can run on towards the silicon, and the interlayer does not make such a film safe.

\section*{When the compression fades}

Dislocations can continue to remove rows as the GaN thickens, so that the top is less compressed than the bottom. As a second case, keep the mean $m$ but let the growth compression fall linearly from $2m$ at the interlayer to zero at the surface. At depth $x$,
\begin{equation}
\sigma(x)=\sigma_0-2M_Gm\frac{x}{h_U},\qquad
\sigma_0=0.222+0.675=0.897\ \text{GPa}.
\end{equation}
The mean stress is unchanged, but the surface has its full cooling tension. The stress is tensile down to $x=0.897/1.35\simeq0.66$ of the layer thickness.

Among crack depths of 200, 400, 600 and 800 nm, the largest energy is 1.17 J/m$^2$, at 600 nm. This is nearly four times the 0.31 J/m$^2$ found for uniform compression. A crack through the full stack releases 2.09 J/m$^2$. Both remain below $\Gamma$ here. Even at zero mean stress, however, such a profile leaves the surface in tension. For a profile of the same shape the shallow-crack energy grows with layer thickness, so a mean stress of zero does not exclude shallow cracks in a sufficiently thick layer.

Fading also limits the useful thickness. Suppose that GaN added beyond 1000 nm contains no growth compression. The product $mh_U$ then stays constant. At 2000 nm the mean $m$ is 0.075\%, the offset falls to about 38\%, and the leading-order mean stress rises to $450\times(0.00200-0.00075)\simeq0.56$ GPa. Another relaxed interlayer would be needed to supply new rows.

\section*{How thin, and how relaxed, the AlN must be}

The AlN is itself in tension. At growth, with $E'=376$ GPa, equation~\eqref{crack} gives
\begin{equation}
G_A=\frac{1.959\times(2.29)^2\times0.010}{376}\ \text{GPa}\,\mu\text{m}
\simeq0.27\ \text{J/m}^2 ,
\end{equation}
since 1 GPa\,$\mu$m is 1000 J/m$^2$. If the layer were still coherent, its strain of 2.47\% would mean about 11.6 GPa in linear elasticity, and $G_A$ would be about 7 J/m$^2$. This exceeds the value of $\Gamma$ assumed for GaN. A coherent layer would reach that value at about $10\times4/7\simeq6$ nm, so the AlN has to relax while it is thinner than this if it is not to crack. The model takes $R$ as given and does not say how the relaxation happens. Equal in-plane stresses in a $c$-plane layer put no shear on the basal and prismatic slip systems, and real interlayers often relax through island growth or through small cracks that are later overgrown. It can be thin because it has to pass on a row count, not supply a large force.

\section*{The model beside a real wafer}

The example resembles GaN grown on silicon by metal-organic vapour deposition: cooling by roughly 1000 K, interlayers of order 10 nm, and cracking of unprotected GaN at a thickness of order 1 $\mu$m. Real stacks also contain a nucleation layer and often AlGaN layers, so their lower GaN need not be stress-free at growth. The assumption of uniform, fixed $m$ is also doubtful; the fading case shows that it can change the crack energy in the later GaN by a factor of nearly four. An error of $0.3\times10^{-6}$/K in the expansion difference changes the stress by 0.135 GPa, which is 61\% of the residual stress. An error of this size is realistic: the mean coefficient of silicon between room temperature and 1300 K is nearer $3.9\times10^{-6}$/K than the value used. At the upper end, the energy of a crack in the later GaN rises to about $0.31\times(0.357/0.222)^2\simeq0.8$ J/m$^2$; the full-stack energy rises too and was not recalculated. At 450 K the later GaN has only 0.088 GPa, so room temperature is the more severe of these two conditions.

On a 150 mm wafer the final bow is 113 $\mu$m, or 0.17 of the wafer thickness. Stretching caused by large deflection enters as the square of this ratio, with a small prefactor, and lowers the curvature averaged over the wafer by about half a per cent, the bow by about 0.8 per cent and the curvature at the centre by about one per cent. During growth the top of the silicon carries 3.8 MPa. Hot silicon can slip at stresses from a few to tens of MPa, depending on its temperature and dislocations. If it slips, the curvature no longer gives $m$ through equation~\eqref{curv}. Crystal anisotropy in the crack calculation and cracks that enter the silicon are also left out.

The design rule is therefore conditional. The AlN must relax without leaving cracks that persist into the GaN, the later GaN must retain enough compression, over enough of its thickness, to keep the energies of both shallow and full-stack cracks below $\Gamma$, and the unrelieved GaN below must be thin enough to survive its own tension.

\section*{Table of computed values}
\begin{verbatim}
Silicon thickness: 675 um
Lower GaN thickness: 500 nm
AlN thickness: 10 nm
Later GaN thickness: 1000 nm
Biaxial moduli Si, GaN, AlN: [229. 450. 470.] GPa
Mean expansion Si, GaN, AlN: [3.6 5.6 4.5] 1e-6/K
Poisson ratios Si, nitrides: 0.26, 0.25
Lattice spacings GaN, AlN: 0.3189, 0.3112 nm
Cooling range: 1000 K
AlN relaxed fraction: 0.80
Extra rows if AlN fully relaxed: 2.47 %
Extra rows in this AlN: 1.98 %
Retained mean growth compression m: 0.150 %
Thermal tensile strain: 0.200 %
Simple cooling tension: 0.900 GPa
Simple growth stress: -0.675 GPa
Simple residual stress: 0.225 GPa
Thin-film formula, later GaN: 0.221 GPa
Energy minimum, later GaN: 0.222 GPa
Substrate correction subtracted: 8.2 MPa
Single GaN film stress: 0.889 GPa
Cooling tension offset: 75.1 %
Later GaN stress, coherent AlN: 0.888 GPa
Later GaN stress at m = thermal strain: -0.5 MPa
Lower GaN stress: 0.897 GPa
Lower GaN tension increase due to m: 7.8 MPa
AlN stress after cooling: 2.70 GPa
Curvature at growth: 36.8 1/km
Thin-film curvature at growth: 37.5 1/km
Curvature after cooling: -40.1 1/km
Crack factor Z, computed: 1.959 (no unit)
Crack factor Z, known edge crack: 1.976 (no unit)
Plane-strain modulus of GaN: 360 GPa
Chosen fracture energy: 4.0 J/m^2
Single film thickness: 1510 nm
Single film crack energy: 8.68 J/m^2
Single film critical thickness: 696 nm
Crack energy in later GaN: 0.31 J/m^2
Crack energy through full stack: 1.72 J/m^2
Surface stress if compression fades: 0.897 GPa
Largest sampled fading-case energy: 1.17 J/m^2
Depth of that sampled crack: 600 nm
Full-stack energy if compression fades: 2.09 J/m^2
Expansion difference uncertainty: 0.3 1e-6/K
Resulting stress uncertainty: +/- 0.135 GPa
Later GaN stress at 450 K: 0.088 GPa
Wafer diameter: 150 mm
Wafer bow after cooling: 113 um
Bow divided by wafer thickness: 0.17 (no unit)
Silicon top stress at growth: 3.8 MPa
AlN stress at growth: 2.29 GPa
AlN crack energy at growth: 0.27 J/m^2
\end{verbatim}
